# Why an Arrhenius slope is not a trap's free-energy level: verification in Python

```python
"""
Result under test: for thermal emission of an electron from a trap,
    -d ln(e/T^2) / d(1/kT) = dH + E_b,
and the tangent's prefactor contains exp(dS/k).
e: emission rate; T: temperature; k: Boltzmann constant;
dG = dH - T dS: ionization free energy, enthalpy and entropy, measured from
the conduction edge and including electronic degeneracy;
sigma: capture cross section; E_b = -d ln(sigma)/d(1/kT).
Energies are in eV unless a name or comment says atomic units.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

KB = sc.k / sc.e
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["atomic unit of length"][0] * 1e10  # angstrom
AU_TIME = sc.physical_constants["atomic unit of time"][0]
AU_FIELD = sc.physical_constants["atomic unit of electric field"][0]
MASS = 0.20       # rough GaN electron mass, in free-electron masses
T_REF = 350.0


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


def band_dos(energy):
    """Both spins, per volume and energy, atomic units."""
    return np.sqrt(2.0) * MASS**1.5 * np.sqrt(energy) / np.pi**2


def band_number(temp):
    return 2.0 * (MASS * KB * temp / HARTREE / (2.0 * np.pi))**1.5


def thermal_speed(temp):
    return np.sqrt(8.0 * KB * temp / HARTREE / (np.pi * MASS))


def band_flux(temp):
    return 2.0 * MASS * (KB * temp / HARTREE)**2 / np.pi**2


def boltzmann_integral(weight, kt_au):
    """Integral of dos*weight*exp(-energy/kT); energy = kT x^2.

    The values are tiny in atomic units, so only relative error is set.
    """
    def integrand(x):
        energy = kt_au * x**2
        return (band_dos(energy) * weight(energy) * np.exp(-x**2)
                * 2 * x * kt_au)
    return quad(integrand, 0.0, 8.0, epsabs=0.0, epsrel=1e-10)[0]


# Band integrals from the density of states against their closed forms.
for temp in (200.0, 350.0, 600.0):
    kt_au = KB * temp / HARTREE
    number = boltzmann_integral(lambda energy: 1.0, kt_au)
    flux = boltzmann_integral(lambda energy: np.sqrt(2 * energy / MASS), kt_au)
    assert abs(number / band_number(temp) - 1) < 1e-6
    assert abs(flux / band_flux(temp) - 1) < 1e-6
    assert abs(flux / number / thermal_speed(temp) - 1) < 1e-6

# Microscopic defect: one lattice mode, displaced and stiffer when filled.
W_EMPTY, W_FILLED, DEPTH, RELAX = 0.02, 0.04, 0.60, 0.50
G_EMPTY, G_FILLED = 2, 1
shift = np.sqrt(2.0 * RELAX / W_EMPTY)
basis = 400
q = np.diag(np.sqrt(np.arange(1, basis) / 2.0), 1)
q = q + q.T
identity = np.eye(basis)
spring = W_FILLED**2 / W_EMPTY
displaced = q - shift * identity
h_filled = (np.diag(W_EMPTY * (np.arange(basis) + 0.5))
            - 0.5 * W_EMPTY * q @ q
            + 0.5 * spring * displaced @ displaced - DEPTH * identity)
levels, vectors = np.linalg.eigh(h_filled)
n_empty, n_filled = 120, 60
e_empty = W_EMPTY * (np.arange(n_empty) + 0.5)
e_filled = levels[:n_filled]
assert np.allclose(e_filled,
                   W_FILLED * (np.arange(n_filled) + 0.5) - DEPTH, atol=1e-8)
overlap = vectors[:n_empty, :n_filled]**2
electron = np.maximum(e_filled[None, :] - e_empty[:, None], 0.0)
coupling = overlap * band_dos(electron / HARTREE)


def lattice_model(temp):
    """Golden-rule rates (common arbitrary scale) and thermodynamics."""
    kt = KB * temp
    w_e = np.exp(-(e_empty - e_empty[0]) / kt)
    w_f = np.exp(-(e_filled - e_filled[0]) / kt)
    p_e, p_f = w_e / w_e.sum(), w_f / w_f.sum()
    emission = G_EMPTY * np.sum(coupling * p_f[None, :])
    capture = G_FILLED * np.sum(coupling * np.exp(-electron / kt)
                                * p_e[:, None]) / band_number(temp)
    free = (e_empty[0] - e_filled[0]
            - kt * np.log(G_EMPTY * w_e.sum() / (G_FILLED * w_f.sum())))
    enthalpy = p_e @ e_empty - p_f @ e_filled
    entropy = (np.log(G_EMPTY / G_FILLED)
               - p_e @ np.log(p_e) + p_f @ np.log(p_f))
    return (emission, capture / thermal_speed(temp), free, enthalpy, entropy)


def activation(function, temp):
    """Minus the derivative of ln(function) with respect to 1/kT."""
    low, high = temp * 0.999, temp * 1.001
    return (-(np.log(function(low)) - np.log(function(high)))
            / (1 / (KB * low) - 1 / (KB * high)))


for temp in (250.0, 350.0, 500.0):
    rate, cross, free, enthalpy, entropy = lattice_model(temp)
    slope = activation(lambda t: lattice_model(t)[0] / t**2, temp)
    barrier = activation(lambda t: lattice_model(t)[1], temp)
    kt = KB * temp
    assert abs(rate / (cross * band_flux(temp) * np.exp(-free / kt)) - 1) < 1e-8
    assert abs(slope - enthalpy - barrier) < 1e-5
    intercept = np.log(rate / band_flux(temp)) + slope / kt
    assert abs(intercept - np.log(cross) - barrier / kt - entropy) < 1e-3
    assert abs(slope - free) > 0.02
    if temp == T_REF:
        micro = (slope, enthalpy, barrier, free, entropy)

# Height of the nearer crossing of the two lattice energy curves.
roots = np.roots([0.5 * (spring - W_EMPTY), -spring * shift,
                  0.5 * spring * shift**2 - DEPTH])
crossing = 0.5 * W_EMPTY * np.min(roots.real)**2
# Tunnelling and level spacing limit the classical estimate to about kT.
assert abs(micro[2] - (crossing - KB * T_REF)) < KB * T_REF

print("LATTICE MODEL AT 350 K")
show("Empty-state phonon", W_EMPTY, "eV", ".3f")
show("Filled-state phonon", W_FILLED, "eV", ".3f")
show("Depth between minima", DEPTH, "eV", ".2f")
show("Relaxation energy, empty state", RELAX, "eV", ".2f")
for label, value in zip(("Arrhenius slope", "Enthalpy", "Capture activation",
                         "Free energy"), micro[:4]):
    show(label, value, "eV")
show("Entropy", micro[4], "k", ".3f")
show("Curve-crossing height", crossing, "eV")

# GaN diode: rough material values and round model trap parameters.
E_ZERO, GAP_A, GAP_B = 0.65, 9.0e-4, 800.0
SIGMA_INF, BARRIER = 10.0, 0.10
DOPING, BENDING, EPS_R, GAP = 1e16, 6.0, 9.5, 3.4


def free_energy(temp, gap_a=GAP_A):
    return (E_ZERO - gap_a * temp**2 / (temp + GAP_B)
            - KB * temp * np.log(2.0))


def entropy_gan(temp):
    return (GAP_A * temp * (temp + 2 * GAP_B) / (temp + GAP_B)**2
            + KB * np.log(2.0))


def enthalpy_gan(temp):
    return E_ZERO + GAP_A * GAP_B * temp**2 / (temp + GAP_B)**2


def cross_section(temp):
    return SIGMA_INF * np.exp(-BARRIER / (KB * temp))


def emission_gan(temp, gap_a=GAP_A):
    return (band_flux(temp) * cross_section(temp) / BOHR**2 / AU_TIME
            * np.exp(-free_energy(temp, gap_a) / (KB * temp)))


for temp in (300.0, 350.0, 450.0):
    numeric = -(free_energy(temp + 0.1) - free_energy(temp - 0.1)) / 0.2
    assert abs(numeric - entropy_gan(temp)) < 1e-9
    assert abs(free_energy(temp) + temp * numeric - enthalpy_gan(temp)) < 1e-6

t_one = np.array([0.2, 0.5, 2.0, 5.0, 20.0, 50.0]) * 1e-3
t_two = 5.0 * t_one
peak_rates = np.log(t_two / t_one) / (t_two - t_one)


def spectroscopy(gap_a):
    """Find signal maxima, then fit ln(rate/T^2) against 1/kT."""
    peaks = []
    for start, stop in zip(t_one, t_two):
        def minus_log_signal(temp):
            rate = emission_gan(temp, gap_a)
            return rate * start - np.log(-np.expm1(-rate * (stop - start)))
        peaks.append(minimize_scalar(minus_log_signal, bounds=(280.0, 550.0),
                                     method="bounded",
                                     options={"xatol": 1e-7}).x)
    peaks = np.array(peaks)
    assert np.allclose(emission_gan(peaks, gap_a), peak_rates, rtol=1e-4)
    inverse = 1 / (KB * peaks)
    gradient, offset = np.polyfit(inverse, np.log(peak_rates / peaks**2), 1)
    raw = -np.polyfit(inverse, np.log(peak_rates), 1)[0]
    apparent = np.exp(offset) * BOHR**2 * AU_TIME / band_flux(1.0)
    return peaks, -gradient, apparent, raw, offset


peaks, e_app, sigma_app, raw_slope, offset = spectroscopy(GAP_A)
t_mid = 1 / np.mean(1 / peaks)
sigma_formula = SIGMA_INF * np.exp(entropy_gan(t_mid) / KB)
# A finite window fits a chord to a slightly curved line.
assert abs(e_app - enthalpy_gan(t_mid) - BARRIER) < 0.003
assert abs(np.log(sigma_app / sigma_formula)) < 0.12
assert abs(raw_slope - e_app - 2 * KB * t_mid) < 0.002
_, e_control, sigma_control, _, _ = spectroscopy(0.0)
assert abs(e_control - E_ZERO - BARRIER) < 1e-4
assert abs(sigma_control / (2 * SIGMA_INF) - 1) < 1e-3


def fitted_rate(temp):
    return temp**2 * np.exp(offset - e_app / (KB * temp))


kt = KB * T_REF
recovered = kt * np.log(band_flux(T_REF) * cross_section(T_REF)
                        / BOHR**2 / AU_TIME / fitted_rate(T_REF))
assert abs(recovered - free_energy(T_REF)) < 0.002
t_use = 450.0
wrong_rate = (band_flux(t_use) * cross_section(t_use) / BOHR**2 / AU_TIME
              * np.exp(-e_app / (KB * t_use)))
assert wrong_rate < 0.01 * emission_gan(t_use)

print("GaN DIODE: INPUTS")
show("Electron mass", MASS, "free-electron masses", ".2f")
show("Trap depth at 0 K", E_ZERO, "eV", ".2f")
show("Gap-shift coefficient a", GAP_A, "eV/K", ".1e")
show("Gap-shift temperature b", GAP_B, "K", ".0f")
show("High-temperature cross section", SIGMA_INF, "angstrom^2", ".1f")
show("Capture barrier", BARRIER, "eV", ".2f")
print("GaN DIODE: SPECTROSCOPY")
for start, rate, peak in zip(t_one, peak_rates, peaks):
    print(f"t1 {start*1e3:.1f} ms, t2/t1 5: {rate:.2f} 1/s, peak {peak:.2f} K")
show("Window mid-temperature", t_mid, "K", ".2f")
show("Fitted T^2-corrected slope", e_app, "eV")
show("Enthalpy plus barrier at mid-T", enthalpy_gan(t_mid) + BARRIER, "eV")
show("Slope without T^2 correction", raw_slope, "eV")
show("Apparent cross section", sigma_app, "angstrom^2", ".0f")
show("Apparent cross section", sigma_app * 1e-16, "cm^2", ".2e")
show("Entropy formula for it at mid-T", sigma_formula, "angstrom^2", ".0f")
show("True cross section at 350 K", cross_section(T_REF), "angstrom^2", ".3f")
show("Enthalpy at 350 K", enthalpy_gan(T_REF), "eV")
show("Entropy at 350 K", entropy_gan(T_REF) / KB, "k", ".3f")
show("T times entropy at 350 K", T_REF * entropy_gan(T_REF), "eV")
show("Free energy at 350 K", free_energy(T_REF), "eV")
show("Free energy recovered from fit", recovered, "eV")
show("Control slope, no gap entropy", e_control, "eV")
show("Control apparent cross section", sigma_control, "angstrom^2", ".2f")
show("True rate at 450 K", emission_gan(t_use), "1/s", ".3e")
show("Fitted-line rate at 450 K", fitted_rate(t_use), "1/s", ".3e")
show("Rate if slope is taken as dG", wrong_rate, "1/s", ".3e")

# Estimates of neglected effects at the diode's peak field and at 350 K.
# The tunnelling figures are upper estimates: their one-dimensional WKB form
# sends every electron straight down the field. A three-dimensional density
# of states in the same field gives a much smaller effect.
permittivity = EPS_R * sc.epsilon_0
field = np.sqrt(2 * sc.e * DOPING * 1e6 * BENDING / permittivity)
field_au = field / AU_FIELD


def tunnelling_gain(temp):
    kt_au = KB * temp / HARTREE
    top = free_energy(temp) / HARTREE

    def integrand(u):
        action = 4 * np.sqrt(2 * MASS) * (u * kt_au)**1.5 / (3 * field_au)
        return np.exp(u - action)
    return 1 + quad(integrand, 0.0, top / kt_au)[0]


tunnel_shift = activation(tunnelling_gain, T_REF)
poole_frenkel = np.sqrt(sc.e * field / (np.pi * permittivity))
gap_rate = -(entropy_gan(T_REF) - KB * np.log(2.0))
mass_shift = KB * T_REF**2 * gap_rate / GAP
mass_axial = 1.1 * MASS
speed_ratio = quad(lambda c: np.sqrt(1 - c**2 + c**2 * MASS / mass_axial),
                   0.0, 1.0)[0]
anisotropy = np.sqrt(mass_axial / MASS) * speed_ratio
number_cm3 = band_number(T_REF) / (BOHR * 1e-8)**3
degeneracy = DOPING / number_cm3 / 2**1.5
breakdown = 3.0   # rough GaN breakdown field, MV/cm
assert field * 1e-8 < 0.2 * breakdown
assert abs(tunnel_shift) < 0.5 * T_REF * entropy_gan(T_REF)
assert degeneracy < 0.01

print("NEGLECTED EFFECTS")
show("Doping", DOPING, "cm^-3", ".1e")
show("Total band bending", BENDING, "V", ".1f")
show("Relative permittivity", EPS_R, "", ".1f")
show("Rough gap", GAP, "eV", ".1f")
show("Peak field", field * 1e-8, "MV/cm", ".3f")
show("Rough breakdown field", breakdown, "MV/cm", ".0f")
show("Tunnelling rate factor, peak field, upper estimate", tunnelling_gain(T_REF), "", ".2f")
show("Tunnelling slope shift, upper estimate of size", tunnel_shift, "eV")
show("Poole-Frenkel lowering if donor", poole_frenkel, "eV")
show("Slope shift if mass follows gap", mass_shift, "eV")
show("Prefactor for 10% heavier axial mass", anisotropy, "", ".3f")
show("Band-degeneracy correction", degeneracy, "", ".1e")
print("finished without a failed check")
```

Running it gives:

```
LATTICE MODEL AT 350 K
Empty-state phonon: 0.020 eV
Filled-state phonon: 0.040 eV
Depth between minima: 0.60 eV
Relaxation energy, empty state: 0.50 eV
Arrhenius slope: 0.6447 eV
Enthalpy: 0.5968 eV
Capture activation: 0.0479 eV
Free energy: 0.5566 eV
Entropy: 1.334 k
Curve-crossing height: 0.0859 eV
GaN DIODE: INPUTS
Electron mass: 0.20 free-electron masses
Trap depth at 0 K: 0.65 eV
Gap-shift coefficient a: 9.0e-04 eV/K
Gap-shift temperature b: 800 K
High-temperature cross section: 10.0 angstrom^2
Capture barrier: 0.10 eV
GaN DIODE: SPECTROSCOPY
t1 0.2 ms, t2/t1 5: 2011.80 1/s, peak 398.52 K
t1 0.5 ms, t2/t1 5: 804.72 1/s, peak 384.99 K
t1 2.0 ms, t2/t1 5: 201.18 1/s, peak 366.03 K
t1 5.0 ms, t2/t1 5: 80.47 1/s, peak 354.41 K
t1 20.0 ms, t2/t1 5: 20.12 1/s, peak 338.06 K
t1 50.0 ms, t2/t1 5: 8.05 1/s, peak 327.99 K
Window mid-temperature: 359.99 K
Fitted T^2-corrected slope: 0.8196 eV
Enthalpy plus barrier at mid-T: 0.8193 eV
Slope without T^2 correction: 0.8817 eV
Apparent cross section: 4848 angstrom^2
Apparent cross section: 4.85e-13 cm^2
Entropy formula for it at mid-T: 4780 angstrom^2
True cross section at 350 K: 0.363 angstrom^2
Enthalpy at 350 K: 0.7167 eV
Entropy at 350 K: 6.083 k
T times entropy at 350 K: 0.1835 eV
Free energy at 350 K: 0.5332 eV
Free energy recovered from fit: 0.5331 eV
Control slope, no gap entropy: 0.7500 eV
Control apparent cross section: 20.00 angstrom^2
True rate at 450 K: 4.158e+04 1/s
Fitted-line rate at 450 K: 3.904e+04 1/s
Rate if slope is taken as dG: 6.110e+00 1/s
NEGLECTED EFFECTS
Doping: 1.0e+16 cm^-3
Total band bending: 6.0 V
Relative permittivity: 9.5
Rough gap: 3.4 eV
Peak field: 0.151 MV/cm
Rough breakdown field: 3 MV/cm
Tunnelling rate factor, peak field, upper estimate: 2.97
Tunnelling slope shift, upper estimate of size: -0.0411 eV
Poole-Frenkel lowering if donor: 0.0957 eV
Slope shift if mass follows gap: -0.0014 eV
Prefactor for 10% heavier axial mass: 1.033
Band-degeneracy correction: 1.3e-03
finished without a failed check
```
